# Why a susceptor thermocouple does not read the wafer surface temperature: test program

```python
"""Steady temperature drop between a susceptor thermocouple and a wafer surface.

Result under test:  T_tc - T_top = q * R, with
  q = net heat flux leaving the wafer surface (radiation + gas cooling),
  R = graphite above the junction + contact gap + wafer, in series.
T_tc is held constant; T_top is the growth surface. SI units inside.
Material values are rough typical ones for silicon epitaxy in hydrogen.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

SIGMA, KB = const.Stefan_Boltzmann, const.k
C2 = const.h * const.c / KB
M_H2 = 2.016 * const.atomic_mass

BASE = dict(T_tc=1300.0, T_wall=300.0, T_gas=300.0,
            eps_front=0.70, eps_back=0.70, eps_sus=0.85, h_conv=40.0,
            L_sus=5e-3, k_sus=50.0, L_waf=0.725e-3, k_waf=25.0,
            gap=50e-6, k_gas=0.50, pressure=const.atm, accom=0.30)
C_SUS = 1800.0 * 1900.0   # heat capacity per volume, graphite, J/(m3 K)
C_WAF = 2330.0 * 900.0    # heat capacity per volume, silicon, J/(m3 K)


def surface_loss(T, c):
    return (c["eps_front"] * SIGMA * (T**4 - c["T_wall"]**4)
            + c["h_conv"] * (T - c["T_gas"]))


def exchange(e1, e2):
    return 1.0 / (1.0 / e1 + 1.0 / e2 - 1.0)


def free_molecular(c):
    a = c["accom"]
    return (a / (2 - a) * 3 * KB * c["pressure"]
            / np.sqrt(2 * np.pi * M_H2 * KB * c["T_tc"]))


def gas_conductance(c):
    h = free_molecular(c)
    return h * c["k_gas"] / (c["k_gas"] + c["gap"] * h)


def gap_flux(T_low, T_high, c):
    E = exchange(c["eps_sus"], c["eps_back"])
    return (gas_conductance(c) * (T_low - T_high)
            + SIGMA * E * (T_low**4 - T_high**4))


def steady(c):
    """Steady temperatures, flux and the separate resistances."""
    r_sus, r_waf = c["L_sus"] / c["k_sus"], c["L_waf"] / c["k_waf"]

    def mismatch(T_top):
        q = surface_loss(T_top, c)
        return gap_flux(c["T_tc"] - q * r_sus, T_top + q * r_waf, c) - q

    ends = (c["T_tc"], c["T_wall"], c["T_gas"])
    top = brentq(mismatch, min(ends), max(ends), xtol=1e-10)
    q = surface_loss(top, c)
    Ts, Tb = c["T_tc"] - q * r_sus, top + q * r_waf
    h_rad = (SIGMA * exchange(c["eps_sus"], c["eps_back"])
             * (Ts**2 + Tb**2) * (Ts + Tb))
    r_gap = 1.0 / (gas_conductance(c) + h_rad)
    return dict(top=top, q=q, Ts=Ts, Tb=Tb, h_rad=h_rad, r_sus=r_sus,
                r_gap=r_gap, r_waf=r_waf, R=r_sus + r_gap + r_waf,
                drop=c["T_tc"] - top)


def march(c, T_start, times):
    """Time-dependent heat flow; returns T_tc - T_top at the given times."""
    ns, nw = 10, 6
    dxs, dxw = c["L_sus"] / ns, c["L_waf"] / nw
    cap_s = np.full(ns, C_SUS * dxs)
    cap_w = np.full(nw + 1, C_WAF * dxw)
    cap_s[-1] /= 2
    cap_w[[0, -1]] /= 2
    cap = np.concatenate([cap_s, cap_w])

    def rate(t, T):
        s, w = np.concatenate([[c["T_tc"]], T[:ns]]), T[ns:]
        fs = c["k_sus"] * (s[:-1] - s[1:]) / dxs
        fw = c["k_waf"] * (w[:-1] - w[1:]) / dxw
        across = gap_flux(s[-1], w[0], c)
        net_s = fs - np.append(fs[1:], across)
        net_w = np.append(across, fw) - np.append(fw, surface_loss(w[-1], c))
        return np.concatenate([net_s, net_w]) / cap

    sol = solve_ivp(rate, (0, times[-1]), np.full(ns + nw + 1, T_start),
                    method="BDF", t_eval=times, rtol=1e-8, atol=1e-7)
    assert sol.success
    return c["T_tc"] - sol.y[-1]


# --- Radiation exchange: explicit sum over reflections between two plates
e1, e2 = BASE["eps_sus"], BASE["eps_back"]
series = sum(e1 * e2 * ((1 - e1) * (1 - e2))**n for n in range(60))
assert abs(series - exchange(e1, e2)) < 1e-12

# --- Free-molecular conductance from Maxwellian quadrature
T0, a = BASE["T_tc"], BASE["accom"]
inf = np.inf
flux_int = quad(lambda u: u * np.exp(-u*u/2), 0, inf)[0]
normal = quad(lambda u: u**3 * np.exp(-u*u/2), 0, inf)[0] / flux_int / 2
lateral = (quad(lambda u: u*u * np.exp(-u*u/2), -inf, inf)[0]
           / quad(lambda u: np.exp(-u*u/2), -inf, inf)[0])
rotation = (quad(lambda x: x * np.exp(-x), 0, inf)[0]
            / quad(lambda x: np.exp(-x), 0, inf)[0])
number_flux = (BASE["pressure"] / (KB * T0) * np.sqrt(KB * T0 / M_H2)
               * flux_int / np.sqrt(2 * np.pi))
leaving = np.linalg.solve([[1, a - 1], [a - 1, 1]], [a * (T0 + 1), a * T0])
h_quad = (number_flux * KB * (normal + lateral + rotation)
          * (leaving[0] - leaving[1]))
assert abs(h_quad / free_molecular(BASE) - 1) < 1e-7

# --- Resistance formula against time-dependent heat flow
low_p = dict(BASE, pressure=40 * const.torr)
vacuum = dict(BASE, pressure=0.0, h_conv=0.0)
times = np.array([0.0, 0.3, 1.0, 3.0, 10.0, 60.0, 600.0])
main, low, vac = steady(BASE), steady(low_p), steady(vacuum)
history = march(BASE, BASE["T_tc"], times)
for c, s in ((BASE, main), (low_p, low), (vacuum, vac)):
    run = history if c is BASE else march(c, c["T_tc"], times)
    assert abs(run[0]) < 1e-9
    assert abs(run[-1] - s["q"] * s["R"]) < 5e-3
    assert abs(run[-1] - run[-2]) < 5e-3
cold_start = march(BASE, 600.0, times)
assert abs(cold_start[-1] - history[-1]) < 5e-3

# --- Controls: no net loss gives no drop; hotter surroundings reverse it
isothermal = dict(BASE, T_wall=BASE["T_tc"], T_gas=BASE["T_tc"])
no_loss = march(isothermal, 1000.0, times)
assert no_loss[0] > 299 and abs(no_loss[-1]) < 5e-3
hot = dict(BASE, T_wall=1400.0, T_gas=1400.0)
reverse = march(hot, BASE["T_tc"], times)[-1]
assert reverse < -1 and abs(reverse - steady(hot)["drop"]) < 5e-3


# --- Bounds on the drop, in random situations
def bounds(c, R):
    q0 = surface_loss(c["T_tc"], c)
    slope = 4 * c["eps_front"] * SIGMA * c["T_tc"]**3 + c["h_conv"]
    return q0 * R / (1 + slope * R), q0 * R


rng = np.random.default_rng(4)
for _ in range(200):
    c = dict(BASE, T_tc=rng.uniform(700, 1500), gap=rng.uniform(1, 300)*1e-6,
             eps_front=rng.uniform(0.2, 0.9), h_conv=rng.uniform(0, 80),
             pressure=10**rng.uniform(-1, 5))
    s = steady(c)
    lo, hi = bounds(c, s["R"])
    assert lo - 1e-6 <= s["drop"] <= hi + 1e-6
lower, upper = bounds(BASE, main["R"])

# --- Vacuum limit: radiation only, cold walls, thin solids
ideal = dict(vacuum, T_wall=0.0, L_sus=1e-12, L_waf=1e-12)
E = exchange(e1, e2)
ratio = (E / (E + BASE["eps_front"]))**0.25
assert abs(steady(ideal)["top"] / BASE["T_tc"] - ratio) < 1e-7

# --- Pyrometer: Wien formulas against inversion of the full Planck law
lam, eps_lam, eps_set = 0.95e-6, 0.70, 0.735


def planck(T):
    return 1.0 / np.expm1(C2 / (lam * T))


T_true = main["top"]
signal = eps_lam * planck(T_true)
raw = brentq(lambda T: planck(T) - signal, 500, 2000)
wrong = brentq(lambda T: eps_set * planck(T) - signal, 500, 2000)
raw_wien = 1 / (1 / T_true + lam / C2 * np.log(1 / eps_lam))
wrong_wien = 1 / (1 / T_true + lam / C2 * np.log(eps_set / eps_lam))
assert abs(raw - raw_wien) < 0.01 and abs(wrong - wrong_wien) < 0.01

# --- Fin law theta(0)/theta(H) = 1/cosh(H/length), by finite differences
n, H = 600, 3.0
dx = H / n
A = (np.diag(np.full(n + 1, -2 - dx**2)) + np.diag(np.ones(n), 1)
     + np.diag(np.ones(n), -1))
A[0, 1] = 2.0
A[-1] = 0.0
A[-1, -1] = 1.0
rhs = np.zeros(n + 1)
rhs[-1] = 1.0
assert abs(np.linalg.solve(A, rhs)[0] * np.cosh(H) - 1) < 1e-4

# --- Size of neglected effects
h_loss = 4 * BASE["eps_front"] * SIGMA * T_true**3 + BASE["h_conv"]
spread = np.sqrt(BASE["k_waf"] * BASE["L_waf"] / (1/main["r_gap"] + h_loss))
stem_d, stem_k, stem_depth, well_gap = 1.5e-3, 25.0, 20e-3, 0.2e-3
stem_len = np.sqrt(stem_k * stem_d * well_gap / (4 * BASE["k_gas"]))
stem_error = (BASE["T_tc"] - 300.0) / np.cosh(stem_depth / stem_len)
growth, heat_mol = 1e-6 / 60, 2e5
heat_growth = growth * 2330.0 / 0.028085 * heat_mol
wall_abs = 0.80
grey_wall = steady(dict(BASE, eps_front=exchange(0.70, wall_abs)))
wide = steady(dict(BASE, gap=100e-6))
dim = steady(dict(BASE, eps_front=0.60))

# Free-carrier absorption of hot intrinsic silicon (rough masses, mobilities)
E_gap, lam_ir, n_index = 0.80 * const.e, 3e-6, 3.4
n_i = (2 * (2 * np.pi * const.m_e * KB * T_true / const.h**2)**1.5
       * (1.1 * 1.0)**0.75 * np.exp(-E_gap / (2 * KB * T_true)))
omega = 2 * np.pi * const.c / lam_ir
permittivity = n_index**2 + 0j
for mass, mobility in ((0.26, 50e-4), (0.37, 20e-4)):
    m = mass * const.m_e
    damping = const.e / (m * mobility)
    permittivity -= (n_i * const.e**2 / (const.epsilon_0 * m)
                     / (omega**2 + 1j * omega * damping))
depth = 2 * omega / const.c * np.sqrt(permittivity).imag * BASE["L_waf"]
assert depth > 5 and heat_growth < 0.01 * main["q"]
assert spread < 5e-3 and stem_error < 1.0

# --- Report
b = BASE
print(f"Thermocouple {b['T_tc']:.0f} K; walls and gas {b['T_wall']:.0f} K")
print(f"Emissivity: front {b['eps_front']:.2f}, back {b['eps_back']:.2f}, "
      f"susceptor {b['eps_sus']:.2f}")
print(f"Gas cooling coefficient {b['h_conv']:.0f} W/(m2 K)")
print(f"Graphite above junction {b['L_sus']*1e3:.1f} mm, "
      f"{b['k_sus']:.0f} W/(m K)")
print(f"Wafer {b['L_waf']*1e3:.3f} mm, {b['k_waf']:.0f} W/(m K)")
print(f"Gap {b['gap']*1e6:.0f} um, hydrogen {b['k_gas']:.2f} W/(m K), "
      f"{b['pressure']/const.torr:.0f} Torr, accommodation {a:.2f}")
print(f"Exchange factor E across gap {E:.4f}")
print(f"Free-molecular conductance {free_molecular(b):.0f} W/(m2 K)")
print(f"Gas conductance of gap {gas_conductance(b):.0f} W/(m2 K)")
print(f"Radiative conductance of gap {main['h_rad']:.1f} W/(m2 K)")
q_conv = b["h_conv"] * (T_true - b["T_gas"])
print(f"Surface radiation loss {(main['q']-q_conv)/1e3:.2f} kW/m2")
print(f"Surface gas-cooling loss {q_conv/1e3:.2f} kW/m2")
print(f"Total flux q {main['q']/1e3:.2f} kW/m2")
for name, key in (("graphite", "r_sus"), ("gap", "r_gap"),
                  ("wafer", "r_waf"), ("total", "R")):
    print(f"Resistance {name} {main[key]*1e6:.1f} mm2 K/W; "
          f"drop {main['q']*main[key]:.2f} K")
print(f"Susceptor top {main['Ts']:.2f} K; wafer back {main['Tb']:.2f} K")
print(f"Wafer surface {T_true:.2f} K = {T_true-const.zero_Celsius:.2f} degC")
print(f"Loss at thermocouple temperature q0 "
      f"{surface_loss(b['T_tc'], b)/1e3:.2f} kW/m2")
print(f"Slope of loss at thermocouple temperature "
      f"{4*b['eps_front']*SIGMA*b['T_tc']**3+b['h_conv']:.1f} W/(m2 K)")
print(f"Bounds on drop: {lower:.2f} K to {upper:.2f} K")
print("Drop after an isothermal start, thermocouple held constant:")
for t, d in zip(times, history):
    print(f"  t = {t:5.1f} s: {abs(d):.2f} K")
print(f"Surroundings at 1300 K, wafer started at 1000 K: drop after "
      f"600 s {abs(no_loss[-1]):.2f} K")
print(f"Surroundings at 1400 K: drop {reverse:.2f} K (surface hotter)")
print(f"40 Torr: gas conductance {gas_conductance(low_p):.0f} W/(m2 K), "
      f"drop {low['drop']:.2f} K")
print(f"Vacuum, no gas cooling: surface {vac['top']:.1f} K, "
      f"drop {vac['drop']:.1f} K, flux {vac['q']/1e3:.2f} kW/m2")
print(f"Ideal vacuum ratio T_top/T_tc {ratio:.4f}, "
      f"drop {b['T_tc']*(1-ratio):.1f} K")
print(f"Gap 100 um: drop {wide['drop']:.2f} K")
print(f"Front emissivity 0.60: drop {dim['drop']:.2f} K")
print(f"Pyrometer {lam*1e6:.2f} um, spectral emissivity {eps_lam:.2f}: "
      f"uncorrected reading {raw:.2f} K, {T_true-raw:.2f} K low")
print(f"Emissivity set to {eps_set:.3f}: reading {wrong:.2f} K, "
      f"{T_true-wrong:.2f} K low")
print(f"Neglected: wall absorptance {wall_abs:.2f} instead of 1: "
      f"drop {grey_wall['drop']:.2f} K")
print(f"Neglected: heat of deposition at 1 um/min and 200 kJ/mol "
      f"{heat_growth/1e3:.3f} kW/m2")
print(f"Neglected: lateral spreading length in wafer {spread*1e3:.2f} mm")
print(f"Stem: diameter {stem_d*1e3:.1f} mm, {stem_k:.0f} W/(m K), depth "
      f"{stem_depth*1e3:.0f} mm, gas film {well_gap*1e3:.1f} mm")
print(f"Stem across the heat flow: decay length {stem_len*1e3:.2f} mm, "
      f"junction error {stem_error:.3f} K")
print(f"Hot silicon: electron density = hole density {n_i*1e-6:.1e} cm-3, "
      f"optical depth at 3 um {depth:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
Thermocouple 1300 K; walls and gas 300 K
Emissivity: front 0.70, back 0.70, susceptor 0.85
Gas cooling coefficient 40 W/(m2 K)
Graphite above junction 5.0 mm, 50 W/(m K)
Wafer 0.725 mm, 25 W/(m K)
Gap 50 um, hydrogen 0.50 W/(m K), 760 Torr, accommodation 0.30
Exchange factor E across gap 0.6230
Free-molecular conductance 38117 W/(m2 K)
Gas conductance of gap 7922 W/(m2 K)
Radiative conductance of gap 294.6 W/(m2 K)
Surface radiation loss 101.30 kW/m2
Surface gas-cooling loss 38.60 kW/m2
Total flux q 139.89 kW/m2
Resistance graphite 100.0 mm2 K/W; drop 13.99 K
Resistance gap 121.7 mm2 K/W; drop 17.03 K
Resistance wafer 29.0 mm2 K/W; drop 4.06 K
Resistance total 250.7 mm2 K/W; drop 35.07 K
Susceptor top 1286.01 K; wafer back 1268.98 K
Wafer surface 1264.93 K = 991.78 degC
Loss at thermocouple temperature q0 153.04 kW/m2
Slope of loss at thermocouple temperature 388.8 W/(m2 K)
Bounds on drop: 34.96 K to 38.37 K
Drop after an isothermal start, thermocouple held constant:
  t =   0.0 s: 0.00 K
  t =   0.3 s: 19.10 K
  t =   1.0 s: 29.40 K
  t =   3.0 s: 34.58 K
  t =  10.0 s: 35.07 K
  t =  60.0 s: 35.07 K
  t = 600.0 s: 35.07 K
Surroundings at 1300 K, wafer started at 1000 K: drop after 600 s 0.00 K
Surroundings at 1400 K: drop -9.83 K (surface hotter)
40 Torr: gas conductance 1671 W/(m2 K), drop 79.85 K
Vacuum, no gas cooling: surface 1072.7 K, drop 227.3 K, flux 52.24 kW/m2
Ideal vacuum ratio T_top/T_tc 0.8284, drop 223.1 K
Gap 100 um: drop 46.37 K
Front emissivity 0.60: drop 31.71 K
Pyrometer 0.95 um, spectral emissivity 0.70: uncorrected reading 1228.34 K, 36.59 K low
Emissivity set to 0.735: reading 1259.79 K, 5.13 K low
Neglected: wall absorptance 0.80 instead of 1: drop 31.56 K
Neglected: heat of deposition at 1 um/min and 200 kJ/mol 0.277 kW/m2
Neglected: lateral spreading length in wafer 1.45 mm
Stem: diameter 1.5 mm, 25 W/(m K), depth 20 mm, gas film 0.2 mm
Stem across the heat flow: decay length 1.94 mm, junction error 0.065 K
Hot silicon: electron density = hole density 5.9e+18 cm-3, optical depth at 3 um 37
ALL CHECKS PASSED
```
